\section*{Kramers-paired diagonalisation: the quaternion setting and what it saves}

\section{What an ordinary eigensolver loses}

With spin--orbit coupling and no magnetic field, one-electron levels come in degenerate pairs related by time reversal $T$. An ordinary complex Hermitian solver does not know this. For an isolated doublet the damage is slight: if $v$ is an eigenvector, $Tv$ is orthogonal to it and has the same energy, so the second vector returned must be $Tv$ times a phase. In a fourfold level the solver may return any orthonormal basis of a four-dimensional space, and the pairing is generally lost.

As an example, take a random $12\times12$ time-reversal-symmetric matrix with eigenvalues $1,1,2,3,4,5$, each occurring twice, and diagonalise it with a standard complex Hermitian solver. For each vector $v_a$ of the fourfold level, find the largest $|\langle v_b|Tv_a\rangle|$ within that level. Paired vectors would give 1 for every $a$; the smallest value found is 0.75.

Filling the whole level is harmless. Filling two of its four vectors that do not form a pair gives a density matrix that breaks time reversal. In a self-consistent calculation, a mean field with exact exchange or a dependence on the spin density generally passes the breaking on to the next step; one that depends on the charge density alone does not, because that density is time-even. Some programs offer a Kramers-symmetric, or quaternion, diagonalisation that keeps the pairs together and roughly halves storage and dense arithmetic.

\section{When the setting is allowed}

For one electron $T$ is antiunitary with $T^2=-1$, so $\langle Tx|Ty\rangle=\langle x|y\rangle^*$. A vector is orthogonal to its partner because
\begin{equation}
\langle v|Tv\rangle=\langle Tv|T^2v\rangle^*=-\langle Tv|v\rangle^*=-\langle v|Tv\rangle .
\end{equation}
If $u$ is orthogonal to $v$ and $Tv$, so is $Tu$: $\langle Tv|Tu\rangle=\langle v|u\rangle^*=0$ and $\langle v|Tu\rangle=\langle Tv|T^2u\rangle^*=-\langle Tv|u\rangle^*=0$. One can therefore choose a vector, adjoin its partner, and continue in the complement. The result is an orthonormal basis $\phi_1,\dots,\phi_n,T\phi_1,\dots,T\phi_n$.

Let $H$ be Hermitian and time-even, $HT=TH$. Put $A_{pq}=\langle\phi_p|H\phi_q\rangle$ and $B_{pq}=\langle\phi_p|HT\phi_q\rangle$. The other two blocks follow, the second with $\phi_q=-T(T\phi_q)$:
\begin{align}
\langle T\phi_p|HT\phi_q\rangle&=\langle T\phi_p|TH\phi_q\rangle=A_{pq}^*,\\
\langle T\phi_p|H\phi_q\rangle&=-\langle T\phi_p|TH(T\phi_q)\rangle=-B_{pq}^* .
\end{align}
Hence
\begin{equation}
M=\begin{pmatrix}A&B\\-B^*&A^*\end{pmatrix},\qquad A=A^\dagger,\quad B^{\mathsf T}=-B .
\label{block}
\end{equation}
The last condition comes from Hermiticity, $B^\dagger=-B^*$, after complex conjugation.

The setting is wrong when $H$ has a time-odd part $V$, with $VT=-TV$, as from an external magnetic field or a spin-polarised mean field. A program that reads only the two upper blocks, as $A$ and $B$, then replaces the lower ones by $-B^*$ and $A^*$ without warning. The error appears at first order, since
\begin{equation}
\langle Tv|VTv\rangle=-\langle Tv|TVv\rangle=-\langle v|Vv\rangle .
\end{equation}
The true diagonal shifts are opposite, so at this order the doublet splits about an unchanged mean. In general $V$ also adds a symmetric part to $B$, and the matrix filled in this way is then not even Hermitian. A solver that reads only one triangle of $A$ and $B$, and takes the diagonal of $B$ as zero, does not notice this and returns exact pairs. It loses the splitting and can also misplace the level: for a single pair with $M=\mathrm{diag}(E+\delta,E-\delta)$ it reads $A=E+\delta$, $B=0$ and returns $E+\delta$ twice. A safe check is to form all four blocks $M_{11},M_{12},M_{21},M_{22}$ once and confirm that $M_{22}-M_{11}^*$ and $M_{21}+M_{12}^*$ vanish to rounding.

\section{The quaternion form}

Let $j^2=-1$ and $jz=z^*j$ for complex $z$, and write $k=ij$. For complex $a,b,c,f$,
\begin{align}
(a+bj)(c+fj)&=ac+af\,j+bc^*j+bf^*j^2\nonumber\\
&=(ac-bf^*)+(af+bc^*)j .
\end{align}
The upper row of the matrix product
\begin{equation}
\begin{pmatrix}a&b\\-b^*&a^*\end{pmatrix}
\begin{pmatrix}c&f\\-f^*&c^*\end{pmatrix}
\end{equation}
is $(ac-bf^*,\ af+bc^*)$, the same pair. The correspondence $M\leftrightarrow Q=A+Bj$ therefore preserves products. The conjugate of $bj$ is $(-j)b^*=-bj$, so $Q^\dagger=A^\dagger-B^{\mathsf T}j$, and the conditions in (\ref{block}) say that $Q^\dagger=Q$. The $2n\times2n$ complex problem has become an $n\times n$ quaternion Hermitian one.

In coefficients, $T$ sends $(u,v)$ to $(-v^*,u^*)$. Given an eigenvector $(u,v)$ of $M$ with eigenvalue $\lambda$, set $c=u$, $f=-v^*$ and $x=c+fj$. The block form of $x$ has the columns
\begin{equation}
\begin{pmatrix}c\\-f^*\end{pmatrix}=\begin{pmatrix}u\\v\end{pmatrix},\qquad
\begin{pmatrix}f\\c^*\end{pmatrix}=\begin{pmatrix}-v^*\\u^*\end{pmatrix},
\end{equation}
an eigenvector and its time reverse. Thus $Qx=x\lambda$ with real $\lambda$, and one quaternion vector holds a whole Kramers pair, also inside larger degenerate levels.

For a unit quaternion $g$, $xg$ is an equally good solution, because the real $\lambda$ commutes with $g$. In block form $g$ is an SU(2) rotation within the pair. Individual complex coefficients therefore have no meaning of their own, but the weights $|x_p|^2=|c_p|^2+|f_p|^2$ do not change.

\section{How the matrix is diagonalised}

The method is Householder reduction with attention to the order of factors. Let $x$ now be the part of a column below the diagonal, with first entry $x_1$. Set $s=x_1/|x_1|$ (or $s=1$ if $x_1=0$) and
\begin{equation}
w=x+e_1s|x|,\quad \beta=\frac{1}{|x|(|x|+|x_1|)},\quad P=1-\beta ww^\dagger .
\end{equation}
Since $s^*x_1=|x_1|$ is real,
\begin{align}
w^\dagger w&=2|x|^2+2|x||x_1|=2/\beta,\\
w^\dagger x&=|x|^2+|x||x_1|=1/\beta .
\end{align}
The first line gives $P^2=1-2\beta ww^\dagger+\beta^2w(w^\dagger w)w^\dagger=1$, so the Hermitian $P$ is unitary. The second gives $Px=x-w=-e_1s|x|$, which clears the column below its first entry. A column that is already zero is skipped.

Let $C$ be the trailing block on which $P$ acts from both sides, and let $p=\beta Cw$. Then
\begin{equation}
PCP=C-wp^\dagger-pw^\dagger+\beta\,w(w^\dagger p)w^\dagger .
\end{equation}
The scalar $w^\dagger p=\beta w^\dagger Cw$ equals its own conjugate, so it is real and may be moved freely. With $v=p-\tfrac12\beta(w^\dagger p)w$, the last term is shared equally between the two before it:
\begin{equation}
PCP=C-wv^\dagger-vw^\dagger .
\end{equation}

After $n-2$ reflections the matrix is tridiagonal with quaternion subdiagonal entries $t_k$. Put $g_1=1$ and $g_{k+1}=t_kg_k/|t_k|$, or $g_{k+1}=g_k$ if $t_k=0$. Then
\begin{equation}
g_{k+1}^*t_kg_k=\frac{(t_kg_k)^*(t_kg_k)}{|t_k|}=|t_k| ,
\end{equation}
and a real symmetric tridiagonal solver finishes the work. If $Z$ holds its eigenvectors and $D=\mathrm{diag}(g_k)$, the quaternion eigenvectors are $P_1\cdots P_{n-2}DZ$.

\section{A case that can be followed by hand}

Take one $p$ electron with $H=\zeta\,\mathbf l\cdot\mathbf s+\sum_pE_p|p\rangle\langle p|$, where $\mathbf l$ and $\mathbf s$ are in units of $\hbar$. The model parameters are $\zeta=0.30$~eV and $(E_x,E_y,E_z)=(0,0.10,0.30)$~eV; let $h=\zeta/2=0.15$~eV. In real orbitals $(l_c)_{ab}=-i\epsilon_{cab}$. With $T{\uparrow}={\downarrow}$ and $T{\downarrow}=-{\uparrow}$, the spin--orbit parts of the blocks are $A=hl_z$ and $B=h(l_x-il_y)$, so
\begin{equation}
Q_{ab}=E_a\delta_{ab}-h(\epsilon_{zab}\,i+\epsilon_{yab}\,j+\epsilon_{xab}\,k).
\end{equation}
Thus $Q_{yx}=hi$, $Q_{zx}=-hj$ and $Q_{zy}=hk$: the coupling consists of the three quaternion units.

The first column below the diagonal is $x=(hi,-hj)$, of length $\sqrt2h$. After reflection and phases, the first new basis vector is $q_1=x/|x|=(i,-j)/\sqrt2$. The other can be taken as $q_2=(i,j)/\sqrt2$, up to a unit factor on the right. Using $kj=-i$ and $ki=j$,
\begin{align}
Cq_1&=\begin{pmatrix}E_y&-hk\\hk&E_z\end{pmatrix}q_1
=\frac1{\sqrt2}\begin{pmatrix}(E_y-h)i\\(h-E_z)j\end{pmatrix},\\
Cq_2&=\frac1{\sqrt2}\begin{pmatrix}(E_y+h)i\\(E_z+h)j\end{pmatrix}.
\end{align}
Let $\bar E=(E_y+E_z)/2=0.20$~eV. Multiplying from the left by $q_1^\dagger=(-i,j)/\sqrt2$ and $q_2^\dagger=(-i,-j)/\sqrt2$ gives
\begin{align}
q_1^\dagger Cq_1&=\bar E-h=0.05\ \text{eV},\\
q_2^\dagger Cq_2&=\bar E+h=0.35\ \text{eV},\\
|q_2^\dagger Cq_1|&=\tfrac12|E_y-E_z|=0.10\ \text{eV}.
\end{align}
The real tridiagonal matrix has diagonal $(0,\,0.05,\,0.35)$~eV and subdiagonal $(0.212,\,0.10)$~eV. Its characteristic equation is
\begin{align}
0={}&(\lambda-E_x)\left[(\lambda-\bar E)^2-h^2-\tfrac14(E_y-E_z)^2\right]\nonumber\\
&-2h^2(\lambda-\bar E-h).
\end{align}
Because $(\lambda-\bar E)^2-\tfrac14(E_y-E_z)^2=(\lambda-E_y)(\lambda-E_z)$, this becomes
\begin{equation}
\prod_p(\lambda-E_p)-h^2\sum_p(\lambda-E_p)+2h^3=0 .
\label{cubic}
\end{equation}
In eV the cubic is $\lambda^3-0.40\lambda^2-0.0375\lambda+0.01575=0$. Its roots are the three doublets, at $-0.197$, $0.203$ and $0.394$~eV.

Two limits show what the numbers mean. For $h\to0$ the levels are the orbital energies. For equal $E_p=0$, (\ref{cubic}) factorises as $(\lambda-h)^2(\lambda+2h)=0$: a fourfold level at $0.15$~eV ($j=3/2$) and a doublet at $-0.30$~eV ($j=1/2$). The doublet's vector is $(1,-i,j)/\sqrt3$, as substitution confirms; its first row, for instance, is $2h-h-h=0$. Its orbital weights are all $1/3$. With the orbital splitting restored, the lowest doublet has $x,y,z$ weights 0.53, 0.32 and 0.15, and the highest is 83\% $z$. The lowest doublet nevertheless keeps 94\% $j=1/2$ character.

\section{What the setting saves}

The baseline is a structure-blind complex Householder solver of order $2n$ that returns all its vectors. A packed complex Hermitian matrix then holds $2n+2n(2n-1)=4n^2$ real numbers. The quaternion matrix holds $n+4\,n(n-1)/2=n(2n-1)$.

For arithmetic, let $N$ be the order and $d$ the real dimension of the number system: $N=2n$, $d=2$ for complex and $N=n$, $d=4$ for quaternion numbers. A product written out in components takes $d^2$ real multiplications. In a reduction step on a trailing block of order $m$, forming $Cw$ takes $d^2m(m-1)$ for the off-diagonal elements, and updating one triangle of $C$ takes the same. Six operations cost $dm$ each: the norm, the real diagonal times $w$, the scaling by $\beta$, the scalar $w^\dagger p$, the vector $v$ and the diagonal update. Forming $s|x|$ and the real scalars adds $d+3$. Summing over $m=2,\dots,N-1$,
\begin{align}
R={}&\tfrac23d^2N(N-1)(N-2)+3d(N-2)(N+1)\nonumber\\
&+(d+3)(N-2).
\end{align}
In back-transformation each reflector costs $2d^2m+d$ per column, $DZ$ costs $dN^2$, and each phase costs $d^2+d$:
\begin{align}
S={}&d^2N(N-2)(N+1)+dN(N-2)\nonumber\\
&+dN^2+(N-1)(d^2+d).
\end{align}
Divisions and square roots are left out. The leading terms of $R$ are $\tfrac{64}{3}n^3$ (complex) and $\tfrac{32}{3}n^3$ (quaternion); those of $S$ are $32n^3$ and $16n^3$. Halving the order of a cubic process would save a factor 8, but each quaternion product costs 16 real multiplications instead of 4, which leaves 2. The real tridiagonal stage, not included here, has no such penalty: a part of it that scales as $N^q$ shrinks by $2^q$.

Counting every multiplication in the reduction and back-transformation while the two solvers run gives these totals for $R+S$:
\begin{center}
\begin{tabular}{rrrr}
$n$ & complex & quaternion & ratio\\
6 & 11184 & 4672 & 2.39\\
12 & 90940 & 41946 & 2.17\\
24 & 732564 & 352366 & 2.08
\end{tabular}
\end{center}
The excess over 2 is a small-matrix effect. The first term of $R$ alone has the ratio $(2n-1)/(n-2)=2+3/(n-2)$, which falls to 2 as $n$ grows. At $n=24$ the storage ratio is 2.04.

\section{A stronger competitor}

The factor 2 depends on the baseline. Householder reduction of $M$ builds, in its first $n$ basis vectors, the space spanned by $e_1,Me_1,M^2e_1,\dots$. If $\Pi_i$ projects onto the $i$th of $n$ distinct doublets, then $M^ke_1=\sum_i\lambda_i^k\Pi_ie_1$, so this space has at most $n$ dimensions. For a generic start the complex tridiagonal matrix therefore splits after row $n$ in exact arithmetic. Its leading block contains each level once, and $T$ supplies the partners.

A solver that stops there needs reflectors with $m=n+1,\dots,2n-1$. Reduction costs $8\sum m^2\simeq\tfrac{56}{3}n^3$ and back-transformation of $n$ vectors $8n\sum m\simeq12n^3$. The total is $\tfrac{92}{3}n^3$ against $\tfrac{80}{3}n^3$ for quaternions, a ratio of only 1.15; the counted ratio at $n=24$ is 1.17.

This shortcut has two weaknesses. It needs distinct doublets: with a fourfold level the space has fewer than $n$ dimensions and the split comes earlier. For a generic start the rows before it still give every distinct energy, but only one of the two pairs of the fourfold level, and cutting after row $n$ generally adds a value that is not a level. The other weakness is rounding, which matters even when the doublets are distinct. For one random matrix of each size, with elements of order one and double precision, the coupling that should vanish was $2\times10^{-14}$, $3\times10^{-12}$ and $1\times10^{-7}$ at $n=6$, 12 and 24. At $n=24$ the largest element of $MX-X\Lambda$, with the computed vectors in $X$ and the levels in the diagonal matrix $\Lambda$, was $2\times10^{-8}$, against $5\times10^{-15}$ for the quaternion solver. That the loss keeps growing with size is a conjecture from three matrices.

\section{Choosing the setting}

Use it when the mean field is time-even and the basis is Kramers paired. If the paired basis is not orthonormal, its overlap matrix $S_0$ also has the form (\ref{block}). Sums and products with real coefficients keep the block pattern, though a product need not be Hermitian. The matrix $S_0^{-1/2}$, a real polynomial in $S_0$ on its finite spectrum, is Hermitian and keeps the pattern, and so does $S_0^{-1/2}MS_0^{-1/2}$. Symmetric orthonormalisation is therefore safe.

Give both members of a pair the same occupation $\nu_i$. The density $\sum_ix_i\nu_ix_i^\dagger$ is then quaternion Hermitian, hence time-even. An odd electron must be spread equally over its pair, which describes an average over the doublet and not a single determinant. If the spin polarisation of that electron matters, switch the setting off.

The strongest reason to switch it on is a partly filled level of higher degeneracy, where it guarantees complete pairs. For isolated doublets the gain is mainly in memory and dense work: a factor of about 2 over a structure-blind solver, but less in arithmetic over one that stops at the split.
